# Linear Tunnel-Conductance Response of a Sensor with Crossed Magnetic Axes: test program

```python
"""Linear tunnel-conductance sensor with crossed magnetic axes.

Result under test: a sensing layer with easy axis y, anisotropy constant K and
magnetization M, in a field B along x, has lowest energy at m_x = B/B_K with
B_K = 2K/M (saturating at +-1). With the reference magnetization along x the
weak-tunnelling conductance is G = G0*(1 + P_L*P_R*B/B_K) for |B| <= B_K.
P_L, P_R: spin polarizations of the densities of states of the electrodes.
G0: conductance with perpendicular magnetizations. Reduced field b = B/B_K.
"""
import numpy as np
from math import pi, sin, cos, sqrt
from scipy import constants as sc
from scipy.optimize import minimize
from scipy.special import expit

# ---------- example inputs: rough typical values ----------
moment_density = 100.0      # Bohr magnetons per nm^3
K_ev = 3.0e-5               # eV/nm^3
thickness = 2.0             # nm, sensing layer
diameter = 4000.0           # nm
polarization = 0.6          # both electrodes
RA = 1.0e4                  # ohm um^2, perpendicular magnetizations
bias = 0.020                # V
barrier_width = 1.5         # nm; the RA above would need about 1.8 nm
barrier_height = 1.0        # eV
barrier_mass = 0.4          # electron masses
temperature = 300.0         # K
tilt_deg = 1.0              # easy-axis misalignment
hold_mT = 1.0               # field along the easy axis
coupling = 1.0e-5           # eV/nm^2, interlayer coupling
pinning_mT = 100.0          # field holding the reference
half_voltage = 0.5          # V, bias at which TMR is halved
breakdown = 10.0            # MV/cm

mu_B = sc.physical_constants["Bohr magneton"][0]
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
B_atomic = sc.hbar / (sc.e * a0**2)
M = moment_density * mu_B * 1e27          # A/m
K = K_ev * sc.e * 1e27                    # J/m^3
D = sc.mu_0 * M**2 / 2                    # J/m^3
B_K = 2 * K / M                           # T
volume = pi * diameter**2 / 4 * thickness # nm^3
kT = sc.k * temperature / sc.e            # eV

# Atomic-unit evaluation must agree with the SI evaluation.
K_au = K * a0**3 / hartree
M_au = 0.5 * moment_density * (a0 * 1e9)**3
B_K_au = 2 * K_au / M_au
assert abs(B_K_au * B_atomic / B_K - 1) < 1e-6
D_au = 2 * pi * sc.alpha**2 * M_au**2
assert abs(D_au / K_au / (D / K) - 1) < 1e-6


# ---------- tunnelling between two exchange-split chains ----------
E_fermi = -1.2              # chain hopping is the energy unit


def surface_green(split):
    x = E_fermi + np.array([split, -split])
    return (x - 1j * np.sqrt(4 - x**2)) / 2


def transmission(angle, split_L, split_R, bond):
    """Exact transmission; two sites of each chain are kept explicitly."""
    c, s = cos(angle / 2), sin(angle / 2)
    U = np.array([[c, -s], [s, c]])
    gL, gR = surface_green(split_L), surface_green(split_R)
    onsite_L = np.diag([-split_L, split_L])
    onsite_R = U @ np.diag([-split_R, split_R]) @ U.T
    H = np.zeros((8, 8), complex)
    for site, block in enumerate([onsite_L, onsite_L, onsite_R, onsite_R]):
        H[2*site:2*site+2, 2*site:2*site+2] = block
    for site, hop in enumerate([1.0, bond, 1.0]):
        i, j = 2 * site, 2 * site + 2
        H[i:i+2, j:j+2] = H[j:j+2, i:i+2] = hop * np.eye(2)
    H[:2, :2] += np.diag(gL)
    H[6:, 6:] += U @ np.diag(gR) @ U.T
    G = np.linalg.inv(E_fermi * np.eye(8) - H)[:2, 6:]
    width_L = np.diag(-2 * gL.imag)
    width_R = U @ np.diag(-2 * gR.imag) @ U.T
    return np.trace(width_L @ G @ width_R @ G.conj().T).real


split_L, split_R, weak = 0.6, 0.75, 0.01
dos_L = -surface_green(split_L).imag / pi
dos_R = -surface_green(split_R).imag / pi
P_L = (dos_L[0] - dos_L[1]) / dos_L.sum()
P_R = (dos_R[0] - dos_R[1]) / dos_R.sum()
G0_model = pi * weak**2 * dos_L.sum() * dos_R.sum()   # unit e^2/hbar
for angle in np.linspace(0, pi, 7):
    exact = transmission(angle, split_L, split_R, weak) / (2 * pi)
    golden = G0_model * (1 + P_L * P_R * cos(angle))
    assert abs(exact / golden - 1) < 1e-3   # next order is bond^2


def cosine_departure(bond):
    t0, t90, t180 = [transmission(a, 0.6, 0.6, bond) for a in (0, pi/2, pi)]
    return abs((t0 + t180) / (2 * t90) - 1)


assert cosine_departure(weak) < 1e-3
assert cosine_departure(1.0) > 0.01         # strong tunnelling breaks the law

# ---------- global energy minimum, then the complete linear law ----------
rng = np.random.default_rng(4)


def lowest_state(b):
    def energy(v):
        m = v / np.linalg.norm(v)
        return -m[1]**2 + D / K * m[2]**2 - 2 * b * m[0]
    runs = [minimize(energy, rng.normal(size=3)) for _ in range(6)]
    best = min(runs, key=lambda r: r.fun).x
    return best / np.linalg.norm(best)


for b in (-1.3, -0.7, -0.2, 0.0, 0.45, 0.9, 1.3):
    m = lowest_state(b)
    expected = min(1.0, max(-1.0, b))
    assert abs(m[0] - expected) < 1e-4 and abs(m[2]) < 1e-4
    angle = float(np.arccos(np.clip(m[0], -1, 1)))
    G_exact = transmission(angle, split_L, split_R, weak) / (2 * pi)
    assert abs(G_exact / (G0_model * (1 + P_L*P_R*expected)) - 1) < 1e-3


# ---------- slow sweeps: tilt and hold field ----------
def relax(fields, theta, tilt=0.0, hold=0.0):
    """Follow a local minimum; theta is measured from y towards x."""
    def energy(q, b):
        return sin(q - tilt)**2 - 2 * b * sin(q) - 2 * hold * cos(q)
    for b in fields:
        for _ in range(400):
            slope = (energy(theta + 1e-5, b) - energy(theta - 1e-5, b)) / 2e-5
            theta -= 0.2 * slope
    return theta


down, up = np.linspace(2, 0, 41), np.linspace(-2, 0, 41)
test_tilt = 0.02
assert abs(sin(relax(down, pi/2, test_tilt)) - sin(test_tilt)) < 1e-6
assert abs(sin(relax(up, -pi/2, test_tilt)) + sin(test_tilt)) < 1e-6
# The hold field closes the loop only above half of sin(2*tilt).
assert cos(relax(up, -pi/2, test_tilt, 0.01)) < 0
end_up = relax(up, -pi/2, test_tilt, 0.03)
end_down = relax(down, pi/2, test_tilt, 0.03)
assert cos(end_up) > 0 and abs(end_up - end_down) < 1e-6
assert abs(sin(end_up) / (test_tilt / 1.03) - 1) < 0.01
# Slope and cubic term with a hold field and no tilt.
hold_test, scaled = 0.1, 0.2
m_x = sin(relax([scaled * (1 + hold_test)], 0.0, 0.0, hold_test))
cubic = hold_test / (1 + hold_test) * scaled**3 / 2
assert abs((scaled - m_x) / cubic - 1) < 0.06   # quintic term remains

# ---------- thermal motion in one well: direct sphere quadrature ----------
barrier_ratio, hard_ratio, b_test = 400.0, 5.0, 0.5
variance = 1 / (2 * barrier_ratio)
s = np.linspace(b_test - 8*sqrt(variance), b_test + 8*sqrt(variance), 401)
azimuth = np.linspace(0, pi, 2001)
mz2 = (1 - s[:, None]**2) * np.cos(azimuth)[None, :]**2
my2 = 1 - s[:, None]**2 - mz2
reduced = -my2 + hard_ratio * mz2 - 2 * b_test * s[:, None]
weight = np.exp(-barrier_ratio * (reduced - reduced.min())).sum(axis=1)
mean = (weight * s).sum() / weight.sum()
spread = (weight * (s - mean)**2).sum() / weight.sum()
assert abs(spread / variance - 1) < 0.01
assert abs((mean - b_test) / (variance*b_test/(1 - b_test**2)) - 1) < 0.03

# ---------- field of the magnetic charge on the disc rim ----------
R = diameter / 2


def rim_field(x):
    """Size of the field on the x axis for magnetization along x, in T."""
    f = np.linspace(-pi, pi, 400000, endpoint=False)
    dist2 = x**2 + R**2 - 2 * x * R * np.cos(f)
    total = (np.cos(f) * (R * np.cos(f) - x) * R / dist2**1.5).mean() * 2 * pi
    return sc.mu_0 * M * thickness / (4 * pi) * total


rim_centre = sc.mu_0 * M * thickness / (2 * diameter)
edge_width = sc.mu_0 * M * thickness / (2 * pi * B_K)
assert abs(rim_field(0.0) / rim_centre - 1) < 1e-6
assert abs(rim_field(R - edge_width) / B_K - 1) < 0.15  # curvature neglected

# ---------- worked example ----------
p = polarization**2
G0 = pi * diameter**2 / 4 * 1e-6 / RA     # S
tmr = 2 * p / (1 - p)
assert abs(((1 + p) - (1 - p)) / (1 - p) - tmr) < 1e-12
sensitivity = G0 * p / B_K                # S/T
sens_au = sensitivity * B_atomic / (sc.e**2 / sc.hbar)
fields_mT = [-12.0, -5.0, 0.0, 5.0, 12.0]
conductances = []
for B_mT in fields_mT:
    b = B_mT * 1e-3 / B_K
    G = G0 * (1 + p * sin(relax([b], 0.0)))
    assert abs(G / (G0 * (1 + p * min(1, max(-1, b)))) - 1) < 1e-6
    conductances.append(G)
b5 = 5e-3 / B_K
R_departure = G0 / conductances[3] - (1 - p * b5)
assert abs(R_departure / (p**2 * b5**2 / (1 + p * b5)) - 1) < 1e-4

# ---------- sizes of neglected effects ----------
tilt = tilt_deg * pi / 180
hold = hold_mT * 1e-3 / B_K
hold_needed = B_K * sin(2 * tilt) / 2
sens_hold = sensitivity / (1 + hold)
B_coupling = coupling * sc.e * 1e18 / (M * thickness * 1e-9)
reference_turn = (B_coupling * 1e3 + hold_mT) / pinning_mT
KV = K_ev * volume
sigma = sqrt(kT / (2 * KV))
J = bias / (RA * 1e-12)                   # A/m^2
B_torque = sc.hbar * polarization * J / (2 * sc.e * M * thickness * 1e-9)
B_current = sc.mu_0 * J * R * 1e-9 / 2
barrier_field = bias / barrier_width * 10 # V/nm to MV/cm

energy_grid = np.linspace(-0.6, 0.6, 24001)
decay = 2 * barrier_width * 1e-9 * np.sqrt(
    2 * barrier_mass * sc.m_e * (barrier_height - energy_grid) * sc.e) / sc.hbar
tunnel = np.exp(-decay)


def mean_conductance(voltage):
    window = (expit(-(energy_grid - voltage/2) / kT)
              - expit(-(energy_grid + voltage/2) / kT))
    return (tunnel*window).sum() * (energy_grid[1]-energy_grid[0]) / voltage


thermal_gain = mean_conductance(1e-4) / tunnel[12000] - 1
bias_gain = mean_conductance(bias) / mean_conductance(1e-4) - 1
tmr_loss = bias / (2 * half_voltage)      # linear fall to one half

print("INPUTS (rough typical values)")
print(f"magnetization: {moment_density:.0f} Bohr magnetons/nm^3")
print(f"anisotropy constant K: {K_ev:.1e} eV/nm^3")
print(f"sensing layer thickness: {thickness:.1f} nm")
print(f"disc diameter: {diameter:.0f} nm")
print(f"polarization of each electrode: {polarization:.2f}")
print(f"resistance-area product: {RA:.0f} ohm um^2")
print(f"bias: {bias*1e3:.0f} mV; temperature: {temperature:.0f} K")
print(f"barrier: {barrier_width:.1f} nm, {barrier_height:.1f} eV,"
      f" mass {barrier_mass:.1f} m_e")
print("RESULTS")
print(f"B_K: {B_K*1e3:.3f} mT = {B_K_au:.4e} a.u.")
print(f"thin-film ratio D/K: {D/K:.1f}")
print(f"G0: {G0*1e6:.1f} uS; P_L*P_R: {p:.2f}; TMR: {100*tmr:.1f} %")
for B_mT, G in zip(fields_mT, conductances):
    print(f"G at {B_mT:+.0f} mT: {G*1e6:.1f} uS")
print(f"sensitivity: {sensitivity*1e3:.2f} uS/mT = {sens_au:.4e} a.u.")
print(f"current signal: {sensitivity*bias*1e3:.3f} uA/mT")
print(f"R departure from tangent at 5 mT: {100*R_departure:.2f} % of R0")
print("MODEL TESTS")
print(f"chain polarizations: {P_L:.3f}, {P_R:.3f}")
print(f"cosine departure, bond 0.01: {cosine_departure(weak):.1e}")
print(f"cosine departure, bond 1: {cosine_departure(1.0):.4f}")
print("NEGLECTED EFFECTS")
print(f"easy-axis tilt (rough): {tilt_deg:.1f} degree")
print(f"zero-field loop opening in m_x: {2*sin(tilt):.4f}")
print(f"hold field needed: {hold_needed*1e3:.3f} mT; used: {hold_mT:.1f} mT")
print(f"sensitivity with hold field: {sens_hold*1e3:.2f} uS/mT")
print(f"offset m_x with hold field: {tilt/(1+hold):.4f}")
print(f"interlayer coupling (rough): {coupling:.1e} eV/nm^2")
print(f"coupling field: {B_coupling*1e3:.3f} mT")
print(f"reference pinning field (rough): {pinning_mT:.0f} mT")
print(f"reference rotation, stray field left out: {reference_turn:.4f} rad")
print(f"KV: {KV:.1f} eV; kT: {kT:.5f} eV; KV/kT: {KV/kT:.0f}")
print(f"thermal rms m_x: {sigma:.5f}")
print(f"thermal rms field, full bandwidth: {sigma*B_K*1e3:.4f} mT")
print(f"rim-charge field at centre: {rim_centre*1e3:.3f} mT")
print(f"rim field equals B_K at: {edge_width:.1f} nm from rim")
print(f"spin-torque field: {B_torque*1e3:.6f} mT")
print(f"rim field of barrier current, perpendicular state: {B_current*1e3:.5f} mT")
print(f"barrier field: {barrier_field:.3f} MV/cm")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"barrier field / breakdown field: {barrier_field/breakdown:.4f}")
print(f"thermal rise of G0 above 0 K (WKB, barrier not matched to RA): {100*thermal_gain:.2f} %")
print(f"bias rise of G0 (WKB, barrier tilt left out): {100*bias_gain:.3f} %")
print(f"TMR half-voltage (rough): {half_voltage:.1f} V")
print(f"relative TMR loss at bias: {100*tmr_loss:.1f} %")
print("every check passed")
```

Output:

```
INPUTS (rough typical values)
magnetization: 100 Bohr magnetons/nm^3
anisotropy constant K: 3.0e-05 eV/nm^3
sensing layer thickness: 2.0 nm
disc diameter: 4000 nm
polarization of each electrode: 0.60
resistance-area product: 10000 ohm um^2
bias: 20 mV; temperature: 300 K
barrier: 1.5 nm, 1.0 eV, mass 0.4 m_e
RESULTS
B_K: 10.366 mT = 4.4099e-08 a.u.
thin-film ratio D/K: 112.4
G0: 1256.6 uS; P_L*P_R: 0.36; TMR: 112.5 %
G at -12 mT: 804.2 uS
G at -5 mT: 1038.4 uS
G at +0 mT: 1256.6 uS
G at +5 mT: 1474.9 uS
G at +12 mT: 1709.0 uS
sensitivity: 43.64 uS/mT = 4.2144e+07 a.u.
current signal: 0.873 uA/mT
R departure from tangent at 5 mT: 2.57 % of R0
MODEL TESTS
chain polarizations: 0.373, 0.629
cosine departure, bond 0.01: 1.3e-06
cosine departure, bond 1: 0.0259
NEGLECTED EFFECTS
easy-axis tilt (rough): 1.0 degree
zero-field loop opening in m_x: 0.0349
hold field needed: 0.181 mT; used: 1.0 mT
sensitivity with hold field: 39.80 uS/mT
offset m_x with hold field: 0.0159
interlayer coupling (rough): 1.0e-05 eV/nm^2
coupling field: 0.864 mT
reference pinning field (rough): 100 mT
reference rotation, stray field left out: 0.0186 rad
KV: 754.0 eV; kT: 0.02585 eV; KV/kT: 29165
thermal rms m_x: 0.00414
thermal rms field, full bandwidth: 0.0429 mT
rim-charge field at centre: 0.291 mT
rim field equals B_K at: 35.8 nm from rim
spin-torque field: 0.000213 mT
rim field of barrier current, perpendicular state: 0.00251 mT
barrier field: 0.133 MV/cm
breakdown field (rough): 10 MV/cm
barrier field / breakdown field: 0.0133
thermal rise of G0 above 0 K (WKB, barrier not matched to RA): 2.95 %
bias rise of G0 (WKB, barrier tilt left out): 0.044 %
TMR half-voltage (rough): 0.5 V
relative TMR loss at bias: 2.0 %
every check passed
```
